\section*{Solution: multichannel electron transfer with solvent-controlled channels}

\subsection*{Premises and conventions}

A donor state $D$ and an acceptor state $A$ are coupled by a constant electronic matrix element $V$ (Condon approximation). One intramolecular mode of angular frequency $\omega$ has the same frequency in both states and a shifted minimum; its Huang--Rhys factor is $S$. The following premises are used.

\begin{enumerate}
\item $\hbar\omega\gg k_BT$, so that the donor starts in the vibrational ground state.
\item The solvent is classical and is described by one coordinate $x$ with harmonic free energies of equal curvature. Its reorganization energy is $\lambda_s$.
\item The solvent motion is overdamped, with a single relaxation time $\tau_L$.
\item The coupling is weak, so that at fixed $x$ each vibronic transition follows Fermi's golden rule.
\item The acceptor keeps its vibrational quantum number $n$ until the solvent has reached the acceptor minimum. There the product is removed.
\end{enumerate}

The reaction free energy $\Delta G$ is negative for a downhill reaction. All rates are forward rates.

\subsection*{(a) Coupling of one vibronic channel}

Let $a$ be the lowering operator of the donor oscillator and $b=a+\sqrt S$ that of the shifted acceptor oscillator. Since $a|0_D\rangle=0$,
\begin{equation}
b|0_D\rangle=\sqrt S\,|0_D\rangle .
\end{equation}
Projection on the acceptor state $\langle n_A|$ gives, with $c_n=\langle n_A|0_D\rangle$,
\begin{equation}
\sqrt{n+1}\;c_{n+1}=\sqrt S\;c_n
\quad\Rightarrow\quad
c_n=\frac{S^{n/2}}{\sqrt{n!}}\,c_0 .
\end{equation}
Normalization, $\sum_n|c_n|^2=|c_0|^2e^{S}=1$, fixes $|c_0|^2=e^{-S}$. The squared coupling of channel $n$ is therefore
\begin{equation}
V_n^2=V^2e^{-S}\frac{S^n}{n!},\qquad \sum_{n=0}^{\infty}V_n^2=V^2 .
\end{equation}

\subsection*{(b) Crossing points and golden-rule rates}

Let $x$ have the dimension of an energy, with the donor minimum at $x=0$ and the acceptor minimum at $x=2\lambda_s$:
\begin{equation}
F_D=\frac{x^2}{4\lambda_s},\qquad
F_{A,n}=\frac{(x-2\lambda_s)^2}{4\lambda_s}+\Delta G_n,\qquad
\Delta G_n=\Delta G+n\hbar\omega .
\end{equation}
Expanding the square gives
\begin{equation}
F_{A,n}-F_D=x_n-x,\qquad x_n=\lambda_s+\Delta G_n .
\end{equation}
The surfaces of channel $n$ cross at $x_n$, and the barrier seen from the donor is $x_n^2/(4\lambda_s)$. At fixed $x$ the golden rule gives the transition rate
\begin{equation}
K_n\,\delta(x-x_n),\qquad K_n=\frac{2\pi V_n^2}{\hbar}.
\end{equation}
The normalized equilibrium density of the donor is
\begin{equation}
p_D(x)=\frac{1}{\sqrt{4\pi\lambda_sk_BT}}\exp\!\left(-\frac{x^2}{4\lambda_sk_BT}\right).
\end{equation}
If the solvent keeps this density, the rate of channel $n$ is
\begin{equation}
k_n=K_np_D(x_n)=\frac{2\pi V_n^2}{\hbar\sqrt{4\pi\lambda_sk_BT}}
\exp\!\left[-\frac{(\lambda_s+\Delta G_n)^2}{4\lambda_sk_BT}\right].
\end{equation}

\subsection*{(c) Diffusion to the sinks}

Overdamped motion on $F_D$ obeys the Smoluchowski equation with diffusion coefficient $D_s$. Its drift velocity is $-D_sF_D'/(k_BT)=-D_sx/(2\lambda_sk_BT)$. This must equal $-x/\tau_L$, hence
\begin{equation}
D_s=\frac{2\lambda_sk_BT}{\tau_L}.
\end{equation}
Consider the channels $n=0,\dots,N$ of normal type, which means $0<x_0<x_1<\dots<x_N<2\lambda_s$, or $|\Delta G_n|<\lambda_s$. The forward rate $k$ is defined as the stationary flux per unit equilibrium donor population, with the donor density held at $p_D(0)$ at $x=0$ and the acceptor densities held at zero at $x=2\lambda_s$.

\paragraph{Donor side.} Write the donor density as $u(x)p_D(x)$, with $u(0)=1$. The drift cancels the gradient of $p_D$, and the current is $-D_sp_D\,u'$. Let $j_m$ be the flux that leaves through sink $m$. At a position $x$ the current must supply all sinks that lie farther out, so
\begin{equation}
-D_sp_D(x)\,u'(x)=\sum_{m:\,x_m>x}j_m .
\end{equation}
Integration from $0$ to $x_n$ gives
\begin{equation}
u(x_n)=1-\sum_{m=0}^{N}R_{\min(n,m)}\,j_m,\qquad
R_n=\int_0^{x_n}\frac{dx}{D_sp_D(x)} .
\end{equation}

\paragraph{Acceptor side.} Define on surface $n$ the Boltzmann profile that equals $p_D(x_n)$ at the crossing:
\begin{equation}
\tilde p_n(x)=p_D(x_n)\exp\!\left[\frac{(2\lambda_s-x_n)^2-(2\lambda_s-x)^2}{4\lambda_sk_BT}\right].
\end{equation}
Write the acceptor density as $v_n(x)\tilde p_n(x)$, with $v_n(2\lambda_s)=0$. The flux $j_n$ runs from $x_n$ to $2\lambda_s$, so that
\begin{equation}
v_n(x_n)=Q_nj_n,\qquad Q_n=\int_{x_n}^{2\lambda_s}\frac{dx}{D_s\tilde p_n(x)} .
\end{equation}

\paragraph{Matching.} The golden-rule rate is the same in both directions at the crossing, so $j_n=k_n[u(x_n)-v_n(x_n)]$. Inserting both profiles gives the linear system
\begin{equation}
\left(\frac1{k_n}+Q_n\right)j_n+\sum_{m=0}^{N}R_{\min(n,m)}\,j_m=1,
\qquad k=\sum_{n=0}^{N}j_n .
\end{equation}
These are the equations of a resistor ladder. A source of unit potential feeds a chain of nodes through the resistances $R_0,\;R_1-R_0,\;R_2-R_1,\dots$, and node $n$ is grounded through $1/k_n+Q_n$.

\subsection*{(d) Independent channels}

In the equation for channel $n$, drop the terms with $m\neq n$. Each channel then has its own supply, and
\begin{equation}
j_n=\frac{k_n}{1+H_n},\qquad H_n=k_n(R_n+Q_n),\qquad
k\simeq\sum_{n=0}^{N}\frac{k_n}{1+H_n}.
\end{equation}
The ladder shows what this step does to the total.

\emph{Upper bound.} All resistances are positive, so every node potential lies between 0 and 1 and every $j_m\ge0$. The dropped terms can therefore only lower $u(x_n)$, and $j_n\le k_n/(1+H_n)$.

\emph{Lower bound.} By Rayleigh's monotonicity law, removing grounded branches cannot raise the total current. Keeping branch $n$ alone leaves the series resistance $R_n+1/k_n+Q_n$, whose current is $k_n/(1+H_n)$. Together,
\begin{equation}
\max_n\frac{k_n}{1+H_n}\;\le\;k\;\le\;\sum_{n=0}^{N}\frac{k_n}{1+H_n}.
\end{equation}
The sum is thus a good value of the total rate when one term dominates it. It also holds term by term when the other channels hardly lower the donor density at $x_n$, that is, when $\sum_{m\ne n}R_{\min(n,m)}j_m\ll1$.

\subsection*{(e) The adiabaticity parameter}

Put $\sigma^2=2\lambda_sk_BT$ and $s_n=x_n/\sigma$. With $D_s=\sigma^2/\tau_L$,
\begin{equation}
R_n=\tau_L\sqrt{2\pi}\int_0^{s_n}e^{t^2/2}\,dt .
\end{equation}
For a high barrier, $s_n\gg1$, the integral follows from L'H\^opital's rule:
\begin{equation}
\lim_{s\to\infty}\frac{\int_0^{s}e^{t^2/2}dt}{e^{s^2/2}/s}
=\lim_{s\to\infty}\frac{e^{s^2/2}}{e^{s^2/2}(1-1/s^2)}=1 .
\end{equation}
Since $1/p_D(x_n)=\sigma\sqrt{2\pi}\,e^{s_n^2/2}$, this means
\begin{equation}
R_n\simeq\frac{\tau_L}{x_n\,p_D(x_n)} .
\end{equation}
The acceptor integral has the same form, with the distance $2\lambda_s-x_n$ in place of $x_n$. For $2\lambda_s-x_n\gg\sigma$,
\begin{equation}
Q_n\simeq\frac{\tau_L}{(2\lambda_s-x_n)\,p_D(x_n)} .
\end{equation}
Now $k_n=K_np_D(x_n)$, $x_n=\lambda_s+\Delta G_n$ and $2\lambda_s-x_n=\lambda_s-\Delta G_n$, so
\begin{equation}
H_n=\frac{2\pi V_n^2\tau_L}{\hbar}\left(\frac1{\lambda_s+\Delta G_n}+\frac1{\lambda_s-\Delta G_n}\right)
=\frac{4\pi V_n^2\tau_L}{\hbar\lambda_s}\,\frac{1}{1-(\Delta G_n/\lambda_s)^2}.
\end{equation}
For $\Delta G_n^2\ll\lambda_s^2$ the last factor tends to 1 and $H_n\simeq4\pi V_n^2\tau_L/(\hbar\lambda_s)$. The required rate is
\begin{equation}
\boxed{\;k\simeq\sum_{n=0}^{N}\frac{k_n}{1+H_n},\qquad
H_n=\frac{4\pi V_n^2\tau_L}{\hbar\lambda_s\,[1-(\Delta G_n/\lambda_s)^2]}\;}
\end{equation}

\subsection*{(f) Weak and strong channels; dependence on free energy}

For $H_n\ll1$ a term of the sum is the golden-rule rate $k_n$. For $H_n\gg1$ it tends to
\begin{equation}
\frac{k_n}{H_n}=\frac{1}{\tau_L}\sqrt{\frac{\lambda_s}{16\pi k_BT}}
\left[1-\left(\frac{\Delta G_n}{\lambda_s}\right)^2\right]
\exp\!\left[-\frac{(\lambda_s+\Delta G_n)^2}{4\lambda_sk_BT}\right].
\end{equation}
The coupling and the Franck--Condon factor have cancelled. The scale of a saturated channel is $1/\tau_L$, multiplied by its activation factor.

Measure the free-energy dependence by $\alpha=-k_BT\,\partial\ln k/\partial\Delta G$. Differentiating the logarithm of one term gives
\begin{equation}
\alpha_n=\frac{\lambda_s+\Delta G_n}{2\lambda_s}
+\frac{H_n}{1+H_n}\,\frac{2k_BT\,\Delta G_n}{\lambda_s^2-\Delta G_n^2},
\end{equation}
because $\partial\ln H_n/\partial\Delta G=2\Delta G_n/(\lambda_s^2-\Delta G_n^2)$. The whole sum has the weighted mean
\begin{equation}
\alpha=\frac{\sum_n\alpha_n\,k_n/(1+H_n)}{\sum_nk_n/(1+H_n)} .
\end{equation}
The first term of $\alpha_n$ is the golden-rule value. For a downhill channel, $\Delta G_n<0$, the second term is negative: solvent control flattens the dependence of that channel on $\Delta G$. The factors $1/(1+H_n)$ also shift the weights between channels, so the change of the total $\alpha$ has to be evaluated from the weighted mean.

\subsection*{(g) Numerical illustration}

A model donor--acceptor pair is dissolved in a model polar liquid. The temperature is 300 K. All other parameters are assumed: $\lambda_s=1.0$ eV, $\Delta G=-0.3$ eV, $\hbar\omega=0.15$ eV, $S=1$, $V=15$ meV and $\tau_L=5$ ps. The results belong to this model.

The thermal energy is $k_BT=25.9$ meV. It is larger than $V$ and smaller than $\hbar\omega$.

Six channels are kept, $n=0$ to $5$. A further channel carries at most its golden-rule rate, and adding it lowers the other currents. The omitted channels therefore add at most $(2\pi V^2/\hbar)\,p_D(x_6)$, because $\sum_nV_n^2=V^2$ and $p_D$ falls with $x$. This bound is below a millionth of the rate found here.

The boxed formula gives the following values.

\begin{center}
\begin{tabular}{ccc}
$n$ & $H_n$ & $1/(1+H_n)$\\ \hline
0 & 8.68 & 0.103\\
1 & 8.08 & 0.110\\
2 & 3.95 & 0.202\\
3 & 1.35 & 0.426\\
4 & 0.362 & 0.734\\
5 & 0.0826 & 0.924
\end{tabular}
\end{center}

Channels 0 and 1 are strong, and channel 5 is weak. The two leading golden-rule rates are
\begin{equation}
k_0=12.1\ \mathrm{ns^{-1}},\qquad
k_1=1.28\ \mathrm{ns^{-1}},
\end{equation}
and solvent control reduces their terms to
\begin{equation}
\frac{k_0}{1+H_0}=1.25\ \mathrm{ns^{-1}},\qquad
\frac{k_1}{1+H_1}=0.141\ \mathrm{ns^{-1}} .
\end{equation}
Summation over the six channels yields
\begin{equation}
\sum_nk_n=13.5\ \mathrm{ns^{-1}},\qquad
k\simeq\sum_n\frac{k_n}{1+H_n}=1.40\ \mathrm{ns^{-1}} .
\end{equation}

\paragraph{Check of the independent-channel step.} Solving the full linear system of part (c), with the integrals $R_n$ and $Q_n$ evaluated numerically, gives $k=1.15\ \mathrm{ns^{-1}}$. The boxed sum is higher by 21.9 percent. This difference contains both the dropped terms and the high-barrier form of $H_n$. The total is protected by the dominance of channel 0, but a single outer term is not: in the full system channel 5 carries the fraction 0.0728 of its golden-rule rate, compared with 0.924 in the sum, because the inner sinks drain the donor density before it reaches $x_5$.

\paragraph{Free-energy dependence.} The golden-rule sum has $\alpha=0.358$, and the solvent-controlled sum has $\alpha=0.344$. In this model solvent control lowers the rate and flattens its dependence on $\Delta G$.